**Forces in linear-expansion Delta-SCF with PAW: a one-dimensional test**

The program tests the force F = F_HF − 2Re⟨g|dψ_r/dR⟩. Here ψ_r is the combination of empty states that best matches a molecular orbital a, R is the position of the molecule, and g = (H − ε_r S)ψ_r is the residual of ψ_r, with mean energy ε_r and PAW overlap S. It asserts that numerical derivatives of self-consistent energies agree with the corrected force at two distances, with the missing term computed from perturbation theory. It also asserts that the plain Hellmann-Feynman force is recovered for the ground state and for a single occupied excited eigenstate. Further assertions compare PAW energies with an all-electron calculation, the expansion coefficients with a real-space fit, and the kinetic energy with the band-energy formula. The energy spread of ψ_r is compared with its short-time decay, and the bound on the force error is asserted. At R = 34.5 bohr the output shows a force of −0.00699 Ha/bohr, against −0.00161 Ha/bohr from the Hellmann-Feynman expression. At R = 38 bohr the absolute error is much smaller, but the relative error is larger.

## Program and output

```python
"""Linear-expansion Delta-SCF in PAW, tested on a one-dimensional model.
Result under test: with psi_r = sum_i c_i psi_i over a window of empty states,
c_i proportional to <psi_i|S|a>, the self-consistent force is
    F = F_HF - 2 <g|d psi_r/dR>,   g = (H - e_r S) psi_r,
and <g|d psi_r> = W^(-1/2) [ <g|da> - sum_(q outside window) a_q <g|d psi_q> ].
a: reference molecular orbital, a_q = <psi_q|S|a>, W: its weight in the window,
e_r: mean energy of psi_r, S: PAW overlap, R: position of the molecule.
Hartree atomic units; spinless electrons; interaction energy (U/2) int n^2.
"""
import numpy as np
from scipy.linalg import eigh, expm
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
LENGTH, N_GRID, N_BASIS = 50.0, 1000, 110
KAPPA, R_CUT, SOFTENING = 0.55, 1.5, 0.3
METAL_DEPTH, METAL_LEFT, METAL_RIGHT, EDGE = 0.5, 4.0, 31.0, 0.5
U, N_EL, N_WINDOW = 0.2, 7, 15
STEP = 0.001

dx = LENGTH / N_GRID
x = dx * np.arange(1, N_GRID)
wave_numbers = np.pi * np.arange(1, N_BASIS + 1) / LENGTH
basis = np.sqrt(2 / LENGTH) * np.sin(np.outer(x, wave_numbers))
kinetic = 0.5 * wave_numbers**2
metal = -0.5 * METAL_DEPTH * (np.tanh((x - METAL_LEFT) / EDGE)
                              - np.tanh((x - METAL_RIGHT) / EDGE))


class Setup:
    """PAW data for a molecule at R; softening = 0 is the all-electron case."""

    def __init__(self, R, softening=SOFTENING):
        y = x - R
        sech, th = 1 / np.cosh(KAPPA * y), np.tanh(KAPPA * y)
        f1 = np.sqrt(0.75 * KAPPA) * sech**2
        d1 = -2 * KAPPA * th * f1
        f2 = np.sqrt(1.5 * KAPPA) * th * sech
        d2 = np.sqrt(1.5 * KAPPA) * KAPPA * sech * (1 - 2 * th**2)
        self.phi = np.array([f1, f2, y**2 * f1, y**2 * f2])
        dphi = np.array([d1, d2, 2*y*f1 + y**2*d1, 2*y*f2 + y**2*d2])
        inside = np.clip(1 - (y / R_CUT)**2, 0, None)
        bump = inside**4
        dbump = -8 * y / R_CUT**2 * inside**3
        self.smooth = self.phi * (1 - softening * bump)
        dsmooth = dphi * (1 - softening * bump) - softening * self.phi * dbump
        self.q = (self.phi[:, None] * self.phi[None]
                  - self.smooth[:, None] * self.smooth[None])
        self.dO = dx * self.q.sum(axis=-1)
        self.dT = 0.5 * dx * (dphi @ dphi.T - dsmooth @ dsmooth.T)
        weighted = self.smooth * bump
        projectors = np.linalg.solve(dx * weighted @ self.smooth.T, weighted)
        self.P = dx * basis.T @ projectors.T
        self.S = np.eye(N_BASIS) + self.P @ self.dO @ self.P.T
        self.v = metal - 3 * KAPPA**2 * sech**2
        self.ref = dx * basis.T @ self.smooth[1]

    def density(self, orbitals):
        proj = self.P.T @ orbitals
        D = proj @ proj.T
        n = ((basis @ orbitals)**2).sum(axis=1)
        return n + np.einsum("ij,ijx->x", D, self.q), D

    def kinetic_energy(self, orbitals):
        D = self.density(orbitals)[1]
        return np.sum(kinetic[:, None] * orbitals**2) + np.sum(D * self.dT)

    def energy(self, orbitals):
        n = self.density(orbitals)[0]
        return (self.kinetic_energy(orbitals)
                + dx * np.sum(self.v * n + 0.5 * U * n**2))

    def hamiltonian(self, n):
        veff = self.v + U * n
        H = np.diag(kinetic) + dx * basis.T @ (veff[:, None] * basis)
        H = H + self.P @ (self.dT + dx * self.q @ veff) @ self.P.T
        return 0.5 * (H + H.T)


class State:
    """Self-consistent state; window = None is the ground state."""

    def __init__(self, R, window=None, start=None, softening=SOFTENING):
        self.setup = s = Setup(R, softening)
        n = np.zeros_like(x) if start is None else start.copy()
        for _ in range(600):
            self.H = s.hamiltonian(n)
            self.eps, self.C = eigh(self.H, s.S)
            if window is None:
                self.orbitals = self.C[:, :N_EL]
                self.levels = self.eps[:N_EL]
            else:
                self.a = self.C.T @ s.S @ s.ref
                self.W = np.sum(self.a[window]**2)
                self.c = self.a[window] / np.sqrt(self.W)
                self.res = self.C[:, window] @ self.c
                self.e_r = np.sum(self.c**2 * self.eps[window])
                self.orbitals = np.column_stack(
                    [self.C[:, :N_EL - 1], self.res])
                self.levels = np.append(self.eps[:N_EL - 1], self.e_r)
            n_out = s.density(self.orbitals)[0]
            change = np.max(np.abs(n_out - n))
            if change < 1e-11:
                break
            n = n + 0.6 * (n_out - n)
        assert change < 1e-11, "self-consistency not reached"
        self.n = n_out
        self.E = s.energy(self.orbitals)


def forces(R, window=None):
    """Numerical total force and Hellmann-Feynman force (with overlap term)."""
    mid = State(R, window)
    plus = State(R + STEP, window, mid.n)
    minus = State(R - STEP, window, mid.n)
    total = -(plus.E - minus.E) / (2 * STEP)
    explicit = (plus.setup.energy(mid.orbitals)
                - minus.setup.energy(mid.orbitals)) / (2 * STEP)
    dS = (plus.setup.S - minus.setup.S) / (2 * STEP)
    overlap = np.einsum("bn,bc,cn,n->", mid.orbitals, dS, mid.orbitals,
                        mid.levels)
    return mid, plus, minus, total, -(explicit - overlap), dS


def missing_term(mid, plus, minus, dS, window):
    """2<g|d psi_r/dR> from perturbation theory, split into its two sources."""
    g = mid.H @ mid.res - mid.e_r * mid.setup.S @ mid.res
    dH = (plus.H - minus.H) / (2 * STEP)
    da = (plus.setup.ref - minus.setup.ref) / (2 * STEP)
    outside = np.setdiff1d(np.arange(N_BASIS), window)
    Cw, Cq = mid.C[:, window], mid.C[:, outside]
    ew, eq = mid.eps[window], mid.eps[outside]
    coupling = Cw.T @ dH @ Cq - (Cw.T @ dS @ Cq) * eq
    response = coupling / (eq[None, :] - ew[:, None])
    g_dpsi = (mid.c * (ew - mid.e_r)) @ response
    moving = 2 * (g @ da) / np.sqrt(mid.W)
    relaxing = -2 * (g_dpsi @ mid.a[outside]) / np.sqrt(mid.W)
    sigma = np.sqrt(g @ np.linalg.solve(mid.setup.S, g))
    return g, moving, relaxing, sigma


window = np.arange(N_EL, N_EL + N_WINDOW)
R0, R_FAR = 34.5, 38.0

# Ground state and excited state, with all-electron counterparts
ground, _, _, F_ground, F_ground_HF, _ = forces(R0)
exc, plus, minus, F_exc, F_exc_HF, dS = forces(R0, window)
ae_ground = State(R0, None, ground.n, softening=0.0)
ae_exc = State(R0, window, exc.n, softening=0.0)
excitation = exc.E - ground.E
ae_excitation = ae_exc.E - ae_ground.E
assert abs(ground.E - ae_ground.E) < 1e-2
assert abs(excitation - ae_excitation) < 5e-3
assert abs(dx * exc.n.sum() - N_EL) < 1e-8
ref_norm = exc.setup.ref @ exc.setup.S @ exc.setup.ref
assert abs(ref_norm - 1) < 1e-3

# Best match: real-space least squares with reconstructed all-electron states
s = exc.setup
Cw = exc.C[:, window]
psi_ae = basis @ Cw + (s.phi - s.smooth).T @ (s.P.T @ Cw)
fit = np.linalg.lstsq(psi_ae, s.phi[1], rcond=None)[0]
fit /= np.linalg.norm(fit)
fit_error = np.max(np.abs(fit - exc.c))
assert fit_error < 1e-2

# Kinetic energy: direct, versus band sum minus effective-potential energy
kin_direct = s.kinetic_energy(exc.orbitals)
band_sum = exc.eps[:N_EL - 1].sum() + np.sum(exc.c**2 * exc.eps[window])
kin_band = band_sum - dx * np.sum((s.v + U * exc.n) * exc.n)
assert abs(kin_direct - kin_band) < 1e-8

# Without the cross terms the density would be a different one
n_no_cross = s.density(np.column_stack(
    [exc.C[:, :N_EL - 1], Cw * exc.c]))[0]
cross_size = dx * np.sum(np.abs(exc.n - n_no_cross))

# Forces: ground-state control, excited state, one-state control
assert abs(F_ground - F_ground_HF) < 5e-6
g, moving, relaxing, sigma = missing_term(exc, plus, minus, dS, window)
missing = moving + relaxing
assert abs(F_exc - (F_exc_HF - missing)) < 5e-6
assert abs(F_exc - F_exc_HF) > 1e-4
one, _, _, F_one, F_one_HF, _ = forces(R0, np.array([N_EL]))
assert abs(F_one - F_one_HF) < 5e-6

# Width: variance, bound on the missing force, short-time decay
spread = np.sqrt(np.sum(exc.c**2 * (exc.eps[window] - exc.e_r)**2))
assert abs(spread - sigma) < 1e-8
dres = (plus.res - minus.res) / (2 * STEP)
assert abs(2 * g @ dres - missing) < 5e-6
dres_norm = np.sqrt(dres @ s.S @ dres)
bound = 2 * sigma * dres_norm
assert abs(F_exc - F_exc_HF) <= bound
t = 0.1
evolved = expm(-1j * t * np.linalg.solve(s.S, exc.H)) @ exc.res
survival = abs(exc.res @ s.S @ evolved)**2
decay_rate2 = (1 - survival) / t**2
assert abs(decay_rate2 / sigma**2 - 1) < 5e-3

# Alternative energy weighting (e_i + e_j)/2 in the overlap force
ew = exc.eps[window]
weights = 0.5 * np.outer(exc.c, exc.c) * (ew[:, None] + ew[None, :])
alt_shift = (np.sum(weights * (Cw.T @ dS @ Cw))
             - exc.e_r * exc.res @ dS @ exc.res)
F_alt = F_exc_HF + alt_shift
alt_missing = 2 * g @ (dres + 0.5 * np.linalg.solve(s.S, dS @ exc.res))
assert abs(F_exc - (F_alt - alt_missing)) < 5e-6

# Larger distance
far, fplus, fminus, F_far, F_far_HF, fdS = forces(R_FAR, window)
_, fmove, frelax, fsigma = missing_term(far, fplus, fminus, fdS, window)
assert abs(F_far - (F_far_HF - fmove - frelax)) < 5e-6

print(f"Box length {LENGTH} bohr, sine functions {N_BASIS}, grid step {dx} bohr")
print(f"Metal well: depth {METAL_DEPTH} Ha, from {METAL_LEFT} to {METAL_RIGHT}"
      f" bohr, edge width {EDGE} bohr")
print(f"Molecule: kappa {KAPPA} 1/bohr, depth {3*KAPPA**2:.4f} Ha")
print(f"Bare molecular levels {-2*KAPPA**2:.5f}, {-KAPPA**2/2:.5f} Ha")
print(f"PAW radius {R_CUT} bohr, softening {SOFTENING}, partial waves 4")
print(f"U = {U} Ha bohr, electrons {N_EL}, window states {N_WINDOW}")
print(f"Force difference step {STEP} bohr; molecule at R = {R0} bohr")
print(f"Overlap corrections dO_11, dO_22: {s.dO[0,0]:.5f}, {s.dO[1,1]:.5f}")
print(f"PAW norm of reference orbital: {ref_norm:.6f}")
print(f"Ground energy PAW, all-electron: {ground.E:.6f}, {ae_ground.E:.6f} Ha")
print(f"Excited energy PAW, all-electron: {exc.E:.6f}, {ae_exc.E:.6f} Ha")
print(f"Excitation energy PAW: {excitation:.6f} Ha"
      f" = {excitation*HARTREE_EV:.4f} eV")
print(f"Excitation energy all-electron: {ae_excitation:.6f} Ha")
print(f"Reference weight in window W: {exc.W:.5f}")
print(f"Reference weight in occupied states: {np.sum(exc.a[:N_EL-1]**2):.5f}")
print(f"Reference weight in emptied state: {exc.a[N_EL-1]**2:.5f}")
print(f"Energy of emptied state: {exc.eps[N_EL-1]:.5f} Ha")
for k in range(6):
    print(f"Window state {k+1}: energy {ew[k]:.5f} Ha,"
          f" weight c^2 = {exc.c[k]**2:.5f}")
print(f"Weight of remaining window states: {np.sum(exc.c[6:]**2):.5f}")
print(f"Largest c difference, PAW vs real-space fit: {fit_error:.2e}")
print(f"Kinetic energy direct, band: {kin_direct:.8f}, {kin_band:.8f} Ha")
print(f"Integrated |density| of cross terms: {cross_size:.4f} electrons")
print(f"Mean resonance energy e_r: {exc.e_r:.6f} Ha")
print(f"Resonance energy spread sigma: {sigma:.6f} Ha"
      f" = {sigma*HARTREE_EV:.4f} eV")
print(f"Short-time decay (1-p)/t^2 at t = {t}: {decay_rate2:.7f} Ha^2")
print(f"sigma^2: {sigma**2:.7f} Ha^2")
print(f"Ground force, numerical: {F_ground:.7f} Ha/bohr")
print(f"Ground force, Hellmann-Feynman: {F_ground_HF:.7f} Ha/bohr")
print(f"One-state excitation force, numerical: {F_one:.7f} Ha/bohr")
print(f"One-state excitation force, HF: {F_one_HF:.7f} Ha/bohr")
print(f"Resonance force, numerical: {F_exc:.7f} Ha/bohr")
print(f"Resonance force, Hellmann-Feynman: {F_exc_HF:.7f} Ha/bohr")
print(f"Term 2<g|dpsi_r>, moving reference: {moving:.7f} Ha/bohr")
print(f"Term 2<g|dpsi_r>, outside-state response: {relaxing:.7f} Ha/bohr")
print(f"Term 2<g|dpsi_r>, sum: {missing:.7f} Ha/bohr")
print(f"Corrected force F_HF - sum: {F_exc_HF-missing:.7f} Ha/bohr")
print(f"Norm of dpsi_r/dR: {dres_norm:.5f} 1/bohr")
print(f"Bound 2 sigma |dpsi_r/dR|: {bound:.6f} Ha/bohr")
print(f"HF force with symmetrized energy weights: {F_alt:.7f} Ha/bohr")
print(f"At R = {R_FAR} bohr: W = {far.W:.5f}, sigma = {fsigma:.6f} Ha")
print(f"At R = {R_FAR} bohr: force numerical {F_far:.7f},"
      f" HF {F_far_HF:.7f} Ha/bohr")
print(f"At R = {R_FAR} bohr: term 2<g|dpsi_r> {fmove+frelax:.7f} Ha/bohr")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Box length 50.0 bohr, sine functions 110, grid step 0.05 bohr
Metal well: depth 0.5 Ha, from 4.0 to 31.0 bohr, edge width 0.5 bohr
Molecule: kappa 0.55 1/bohr, depth 0.9075 Ha
Bare molecular levels -0.60500, -0.15125 Ha
PAW radius 1.5 bohr, softening 0.3, partial waves 4
U = 0.2 Ha bohr, electrons 7, window states 15
Force difference step 0.001 bohr; molecule at R = 34.5 bohr
Overlap corrections dO_11, dO_22: 0.23886, 0.02736
PAW norm of reference orbital: 1.000003
Ground energy PAW, all-electron: -2.930867, -2.928381 Ha
Excited energy PAW, all-electron: -2.782153, -2.778613 Ha
Excitation energy PAW: 0.148714 Ha = 4.0467 eV
Excitation energy all-electron: 0.149768 Ha
Reference weight in window W: 0.82419
Reference weight in occupied states: 0.11051
Reference weight in emptied state: 0.06489
Energy of emptied state: -0.26044 Ha
Window state 1: energy -0.19112 Ha, weight c^2 = 0.14101
Window state 2: energy -0.12174 Ha, weight c^2 = 0.37429
Window state 3: energy -0.06893 Ha, weight c^2 = 0.39906
Window state 4: energy -0.00455 Ha, weight c^2 = 0.04603
Window state 5: energy 0.03088 Ha, weight c^2 = 0.01500
Window state 6: energy 0.07821 Ha, weight c^2 = 0.00112
Weight of remaining window states: 0.02350
Largest c difference, PAW vs real-space fit: 5.74e-06
Kinetic energy direct, band: 0.66018965, 0.66018965 Ha
Integrated |density| of cross terms: 1.1889 electrons
Mean resonance energy e_r: -0.095093 Ha
Resonance energy spread sigma: 0.069151 Ha = 1.8817 eV
Short-time decay (1-p)/t^2 at t = 0.1: 0.0047814 Ha^2
sigma^2: 0.0047818 Ha^2
Ground force, numerical: -0.0240602 Ha/bohr
Ground force, Hellmann-Feynman: -0.0240602 Ha/bohr
One-state excitation force, numerical: -0.0254492 Ha/bohr
One-state excitation force, HF: -0.0254492 Ha/bohr
Resonance force, numerical: -0.0069886 Ha/bohr
Resonance force, Hellmann-Feynman: -0.0016094 Ha/bohr
Term 2<g|dpsi_r>, moving reference: 0.0105593 Ha/bohr
Term 2<g|dpsi_r>, outside-state response: -0.0051801 Ha/bohr
Term 2<g|dpsi_r>, sum: 0.0053792 Ha/bohr
Corrected force F_HF - sum: -0.0069886 Ha/bohr
Norm of dpsi_r/dR: 0.72902 1/bohr
Bound 2 sigma |dpsi_r/dR|: 0.100824 Ha/bohr
HF force with symmetrized energy weights: -0.0025384 Ha/bohr
At R = 38.0 bohr: W = 0.99481, sigma = 0.022446 Ha
At R = 38.0 bohr: force numerical -0.0000217, HF -0.0002476 Ha/bohr
At R = 38.0 bohr: term 2<g|dpsi_r> -0.0002259 Ha/bohr
ALL CHECKS PASSED
```
